# Relativity and the Mean Radius of Hafnium's 1s Orbital

## Problem

A single electron is bound in the 1s state of a fixed point nucleus with charge number \(Z=72\), that of hafnium. Find the mean distance \(\langle r\rangle\) of the electron from the nucleus from the Schrödinger equation and from the Dirac equation. By what percentage of the Schrödinger value does relativity contract the orbital?

Lengths are wanted in pm. The derivations use atomic units, in which the electron mass, the elementary charge, \(\hbar\) and \(4\pi\varepsilon_0\) are all 1. The unit of length is then the Bohr radius \(a_0=52.9177\) pm, and the speed of light is \(c=1/\alpha\), where \(\alpha=0.00729735\) is the fine-structure constant.

## A tempting solution, which is wrong

The Schrödinger 1s orbital is \(\psi\propto e^{-Zr}\). Its gradient has magnitude \(|\nabla\psi|=Z|\psi|\), so

\[
\langle p^2\rangle=\int|\nabla\psi|^2\,d^3r=Z^2\int|\psi|^2\,d^3r=Z^2 .
\]

The rms speed is therefore \(v=Z\) in atomic units, or \(v/c=Z\alpha=0.52541\). An electron moving at this speed has its inertia raised by the Lorentz factor

\[
\frac{1}{\sqrt{1-v^2/c^2}}=\frac1\gamma,\qquad
\gamma\equiv\sqrt{1-(Z\alpha)^2}=\sqrt{1-0.27606}=0.85085 .
\]

Here \(\gamma\) is the inverse of the Lorentz factor, and it keeps this meaning throughout. The Bohr radius is inversely proportional to the electron mass. Every length in the orbital, the mean radius included, should then shrink by the factor \(\gamma\), which gives a contraction of

\[
1-\gamma=0.149,\quad\text{about 15 percent.}
\]

## Where the fault lies

The speed is the correct rms value for the Schrödinger orbital, and the Lorentz factor is correctly computed from it. The fault is the step from one typical speed to one new mass that holds everywhere in the orbital. A uniform change of mass turns \(e^{-Zr}\) into \(e^{-Zr/\gamma}\): the new orbital is a scaled copy of the old one, with its peak, mean, width and tail all reduced by the same factor.

Nothing justifies that scaling. The electron has no single speed. Close to the nucleus the potential is deep and relativity matters most; far out the potential is weak. The correction must vary with \(r\), and so it can change the shape of the orbital as well as its size. The mean radius has to be computed from the relativistic density itself.

## The Schrödinger mean radius

The probability of finding the electron between \(r\) and \(r+dr\) is proportional to \(r^2e^{-2Zr}dr\), where \(r^2\) comes from the area of the spherical shell. All the integrals needed are of the form

\[
\int_0^\infty r^k e^{-2Zr}\,dr=\frac{\Gamma(k+1)}{(2Z)^{k+1}},\qquad k>-1, \tag{1}
\]

which follows from the definition of the gamma function with the substitution \(t=2Zr\). Hence

\[
\langle r\rangle_S=\frac{\int r^3e^{-2Zr}dr}{\int r^2e^{-2Zr}dr}
=\frac{\Gamma(4)}{(2Z)^4}\,\frac{(2Z)^3}{\Gamma(3)}=\frac{3}{2Z}. \tag{2}
\]

## The radial Dirac equations

Let \(\varepsilon\) be the energy without the rest energy \(c^2\), and let \(V=-Z/r\). The Dirac equation couples an upper two-component function \(\phi\) and a lower one \(\chi\):

\[
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\chi=(\varepsilon-V)\phi,\qquad
c\,\boldsymbol\sigma\!\cdot\!\mathbf p\,\phi=(\varepsilon-V+2c^2)\chi .
\]

For a 1s state the upper part is spherically symmetric. With a constant spinor \(u\) and \(\sigma_r=\boldsymbol\sigma\cdot\hat{\mathbf r}\), write

\[
\phi=\frac{P(r)}{r}\,u,\qquad \chi=-i\,\frac{Q(r)}{r}\,\sigma_r u .
\]

Two derivatives are needed. Since \(\mathbf p=-i\nabla\), a function of \(r\) alone obeys

\[
\boldsymbol\sigma\!\cdot\!\mathbf p\,\frac Pr\,u=-i\sigma_r\left(\frac Pr\right)'u
=-i\sigma_r\,\frac1r\left(P'-\frac Pr\right)u .
\]

For the lower part, the identity \((\boldsymbol\sigma\cdot\mathbf p)(\boldsymbol\sigma\cdot\mathbf F)=-i\nabla\cdot\mathbf F+\boldsymbol\sigma\cdot(\nabla\times\mathbf F)\) is used with \(\mathbf F=\hat{\mathbf r}\,Q/r\). This is a radial field with no curl, and its divergence is

\[
\nabla\cdot\mathbf F=\left(\frac Qr\right)'+\frac2r\,\frac Qr=\frac1r\left(Q'+\frac Qr\right).
\]

The factor \(-i\) in \(\chi\) times the \(-i\) of the identity gives \(-1\). Substituting both results, cancelling the common factors and dividing by \(c\), one finds

\[
P'=\frac Pr+\left[2c+\frac{\varepsilon-V}{c}\right]Q, \tag{3}
\]
\[
Q'=-\frac Qr-\frac{\varepsilon-V}{c}\,P. \tag{4}
\]

Because \(\sigma_r^2=1\), the density \(|\phi|^2+|\chi|^2\) is proportional to \((P^2+Q^2)/r^2\). The shell area restores the factor \(r^2\), so the radial density is \(P^2+Q^2\).

## Solving for the 1s state

The Schrödinger function is \(P\propto re^{-Zr}\). Its natural generalization leaves the power and the decay rate free:

\[
P=N r^{s}e^{-\lambda r},\qquad Q=\eta P,
\]

with constants \(s,\lambda,\eta\) to be found. Then \(P'=(s/r-\lambda)P\), and \((\varepsilon-V)/c=\varepsilon/c+Z\alpha/r\). Dividing (3) and (4) by \(P\) gives

\[
\frac sr-\lambda=\frac1r+\eta\left(2c+\frac\varepsilon c+\frac{Z\alpha}{r}\right),\qquad
\eta\left(\frac sr-\lambda\right)=-\frac\eta r-\frac\varepsilon c-\frac{Z\alpha}{r}.
\]

These must hold at every \(r\), so the \(1/r\) terms and the constant terms balance separately:

\[
s-1=Z\alpha\,\eta,\qquad \eta(s+1)=-Z\alpha, \tag{5}
\]
\[
-\lambda=\eta\left(2c+\frac{\varepsilon}{c}\right),\qquad \eta\lambda=\frac{\varepsilon}{c}. \tag{6}
\]

**The power.** Multiply the first equation of (5) by \(s+1\) and insert the second:

\[
s^2-1=Z\alpha\,\eta(s+1)=-(Z\alpha)^2\quad\Rightarrow\quad s=\pm\sqrt{1-(Z\alpha)^2}=\pm\gamma .
\]

The negative root would give a density \(r^{-2\gamma}=r^{-1.70}\) near the origin, whose integral diverges there. Thus \(s=\gamma\): the quantity that entered the wrong solution as an inverse Lorentz factor returns as an exponent.

**The component ratio.** From (5), \(\eta=-Z\alpha/(1+\gamma)\). Since \((Z\alpha)^2=1-\gamma^2=(1-\gamma)(1+\gamma)\),

\[
\eta^2=\frac{1-\gamma}{1+\gamma},\qquad 1+\eta^2=\frac{2}{1+\gamma}.
\]

**The energy.** Multiply the first equation of (6) by \(\eta\) and replace \(\eta\lambda\) by \(\varepsilon/c\):

\[
-\frac\varepsilon c=\eta^2\left(2c+\frac\varepsilon c\right)\quad\Rightarrow\quad
\varepsilon=-\frac{2c^2\eta^2}{1+\eta^2}=-c^2(1-\gamma). \tag{7}
\]

**The decay rate.** The second equation of (6) now gives

\[
\lambda=\frac{\varepsilon}{c\,\eta}=\frac{c(1-\gamma)(1+\gamma)}{Z\alpha}=cZ\alpha=Z. \tag{8}
\]

The function \(P\) has no node, and as \(c\to\infty\) it goes over into \(re^{-Zr}\) with \(\varepsilon\to-Z^2/2\). This identifies it as the 1s state.

Equation (8) contradicts the tempting solution directly. That solution needs the decay rate \(Z/\gamma\), whereas the Dirac orbital keeps the Schrödinger rate \(Z\). What changes is the power of \(r\), from 1 to \(\gamma\).

## The Dirac mean radius

Since \(Q\) is a constant multiple of \(P\), both components have the same radial shape, and the total density is proportional to \(r^{2\gamma}e^{-2Zr}\). The small component carries the weight \(\eta^2/(1+\eta^2)=(1-\gamma)/2\), or 7.5 percent, but it cancels from the mean. Using (1) with \(k=2\gamma+1\) and \(k=2\gamma\), and \(\Gamma(2\gamma+2)=(2\gamma+1)\Gamma(2\gamma+1)\),

\[
\langle r\rangle_D=\frac{\Gamma(2\gamma+2)}{(2Z)^{2\gamma+2}}\,\frac{(2Z)^{2\gamma+1}}{\Gamma(2\gamma+1)}
=\frac{2\gamma+1}{2Z}. \tag{9}
\]

Dividing by (2),

\[
\boxed{\frac{\langle r\rangle_D}{\langle r\rangle_S}=\frac{1+2\gamma}{3},\qquad
\text{contraction}=\frac{2(1-\gamma)}{3}} \tag{10}
\]

For \(Z=72\), with the Bohr radius restored,

\[
\langle r\rangle_S=\frac{3}{144}\times52.9177\ \text{pm}=1.1025\ \text{pm},
\]
\[
\langle r\rangle_D=\frac{1+2(0.85085)}{144}\times52.9177\ \text{pm}=0.9928\ \text{pm}.
\]

The ratio is \(2.7017/3=0.9006\). Relativity contracts the mean radius by 9.9 percent of its Schrödinger value, not by 15 percent.

Equations (3) and (4) were also integrated numerically, from small and from large \(r\), with the energy adjusted until the two pieces joined. This uses neither the exponent \(\gamma\) nor formula (9). It gave 0.99283 pm for the Dirac mean radius and, with \(c\) made a thousand times larger, 1.10245 pm for the Schrödinger one. Both agree with the formulas to better than one part in a million.

## What the 15 percent does describe

The density \(r^{2\gamma}e^{-2Zr}\) is largest where the derivative of its logarithm vanishes:

\[
\frac{2\gamma}{r}-2Z=0\quad\Rightarrow\quad r_{\text{peak}}=\frac{\gamma}{Z}.
\]

The Schrödinger peak, with \(\gamma\) replaced by 1, is at \(1/Z\). The most probable radius therefore falls from 0.735 pm to 0.625 pm, a contraction of \(1-\gamma\), or 14.9 percent. The tempting argument gives the right number for a different question.

A classical circular orbit with angular momentum 1 gives the same radius. Its two conditions are \(vr/\gamma_v=1\) and \(v^2/(\gamma_v r)=Z/r^2\), with \(\gamma_v=\sqrt{1-v^2/c^2}\). The second reads \((vr/\gamma_v)\,v=Z\), so \(v=Z\), \(\gamma_v=\gamma\), and \(r=\gamma/Z\).

The mean and the peak are related simply. From (9), \(\langle r\rangle_D=\gamma/Z+1/(2Z)\), and the same holds in the Schrödinger case with \(\gamma=1\). Relativity moves both inward by the same distance,

\[
\frac{1-\gamma}{Z}=0.110\ \text{pm},
\]

but this is a larger fraction of 0.735 pm than of 1.1025 pm. The spread changes by yet another factor. Applying (1) once more, \(\langle r^2\rangle=(2\gamma+2)(2\gamma+1)/(4Z^2)\), so the variance is

\[
\langle r^2\rangle-\langle r\rangle^2=\frac{(2\gamma+1)\left[(2\gamma+2)-(2\gamma+1)\right]}{4Z^2}=\frac{2\gamma+1}{4Z^2}.
\]

The standard deviation is multiplied by \(\sqrt{0.9006}=0.949\), a contraction of about 5 percent. Peak, mean, spread and decay rate thus contract by 15, 10, 5 and 0 percent. No single change of mass can do that.

## Why the tail keeps its decay rate

In the outer part of the orbital, the idea of a changed mass can be repaired by letting the mass depend on position. Define

\[
M(r)=1+\frac{\varepsilon-V(r)}{2c^2},
\]

so that (3) becomes \(P'-P/r=2cM\,Q\). Where \(M\) varies slowly, inserting \(Q=(P'-P/r)/(2cM)\) into (4) and neglecting \(M'\) gives

\[
\frac{1}{2cM}\left(\frac{d}{dr}+\frac1r\right)\left(P'-\frac Pr\right)=\frac{P''}{2cM}=-\frac{\varepsilon-V}{c}P,
\]

because the terms in \(P'/r\) and \(P/r^2\) cancel in pairs. This is the Schrödinger equation \(-P''/(2M)+VP=\varepsilon P\) for a particle of mass \(M\). It holds only well outside the mean radius: for \(Z=72\) it misses the exact \(P''/P\) by 25 percent at the mean radius, by 4 percent at \(r=3/Z\) and by 0.2 percent at \(r=10/Z\).

Near the nucleus \(-V\) is large and \(M>1\), as the tempting argument supposed. There, however, \(M\) varies too quickly for \(M'\) to be neglected, and the Schrödinger equation with mass \(M(r)\) no longer describes the orbital. Far away \(V\to0\), \(M\) is nearly constant, and (7) gives

\[
M_\infty=1-\frac{1-\gamma}{2}=\frac{1+\gamma}{2}=0.925 ,
\]

which is less than 1. The crossover \(M=1\) lies where \(Z/r=c^2(1-\gamma)\). With \(Z^2/c^2=(1-\gamma)(1+\gamma)\) this is \(r=(1+\gamma)/Z=1.36\) pm, somewhat outside the mean radius.

The binding energy changes the other way. Its ratio to the Schrödinger value \(Z^2/2\) is

\[
\frac{c^2(1-\gamma)}{Z^2/2}=\frac{2(1-\gamma)}{(Z\alpha)^2}=\frac{2}{1+\gamma}=1.081 ,
\]

which raises 70.5 keV to 76.2 keV. The tail decays at the rate \(\sqrt{2M_\infty|\varepsilon|}\), and in this product the factors \((1+\gamma)/2\) and \(2/(1+\gamma)\) cancel, leaving \(Z\). Stronger binding would steepen the tail, the smaller effective mass flattens it, and for the 1s state of a point charge the two effects balance.

## Light and heavy nuclei

For small \(Z\alpha\), the expansion \(\gamma=1-\tfrac12(Z\alpha)^2-\tfrac18(Z\alpha)^4-\dots\) in (10) gives

\[
\text{contraction}=\frac{(Z\alpha)^2}{3}+\frac{(Z\alpha)^4}{12}+\dots
\]

At \(Z=72\) the first term is 9.2 percent and the second adds 0.6, so the leading order falls slightly short of 9.9 percent. For zirconium, \(Z=40\), which shares the oxide film with hafnium in hafnia-zirconia capacitors, the full formula gives 2.9 percent. Between these two nuclei the contraction grows a little faster than \(Z^2\): the ratio of the two values is 3.4, while \((72/40)^2=3.24\).

As \(Z\alpha\to1\), \(\gamma\to0\) and (10) tends to a contraction of two thirds. This limit keeps the root \(s=\gamma\), which continues the solution for lighter nuclei. From \(Z=119\) on, \(2\gamma<1\) and the negative root can be normalized too, so the argument used above to reject it no longer suffices. Beyond \(Z\alpha=1\), \(\gamma\) is imaginary and the point-nucleus solution fails. The finite size of the nucleus must then be included from the start.

## Hafnium in an oxide

The model describes a hafnium ion stripped to one electron. In neutral hafnium, or in hafnia, the neglected effect that changes the mean radius most, among those estimated here, is the repulsion by the other electrons. To size it, both radial equations were solved in one fixed potential, containing the nucleus, the second 1s electron and the \(n=2\) and \(n=3\) shells, with densities given by Slater's rough exponents. The Dirac mean radius rises by 0.75 percent, to 1.000 pm, and the Schrödinger one rises to 1.111 pm. In this estimate the contraction is 10.0 percent, nearly unchanged because both radii grow by similar fractions. Exchange, correlation, the outer shells and the relativistic change of the screening densities are left out of this estimate, and the last digits depend on them. A self-consistent Dirac-Hartree-Fock calculation for Hf\(^{4+}\) with all 68 electrons and a point nucleus raises the Dirac mean radius by 1.16 percent, to 1.004 pm, and the nonrelativistic one by 1.01 percent, to 1.114 pm. The contraction is then 9.8 percent, slightly below the bare value rather than above it.

Replacing the point nucleus by a uniformly charged sphere of rough radius 6.8 fm raises the Dirac mean radius by 0.04 percent. Two further effects were estimated by order of magnitude only: the magnetic interaction with the other 1s electron, of relative order \((Z\alpha)^2/Z\approx0.4\) percent (a calculation for the two-electron ion gives an increase of the radius by 0.14 percent), and radiative corrections, of order \(\alpha(Z\alpha)^2\approx0.2\) percent. The statement "about 10 percent" survives all of these; the digits after the decimal point in 9.94 percent do not carry over to the real atom.

The conditions in a memory capacitor hardly touch this orbital. A rough switching field of 1 MV/cm is \(10^{-9}\) of the nuclear field at the mean radius, and the thermal energy at 300 K is about \(3\times10^{-7}\) of the binding energy. The result should not, however, be carried over to the valence electrons that form the bonds of the oxide. Formula (10) rests on a potential close to \(-Z/r\) over the whole orbital, and valence orbitals, lying outside most of the screening charge, do not meet that condition. Their relativistic change needs a calculation of its own.

## Computed results

```
Nuclear charge Z: 72
Fine-structure constant alpha: 0.00729735
Bohr radius: 52.9177 pm
Z*alpha: 0.52541
(Z*alpha)^2: 0.27606
gamma: 0.85085
Schrodinger rms speed / c, numerical: 0.52541
Schrodinger mean radius, formula: 1.10245 pm
Schrodinger mean radius, numerical: 1.10245 pm
Dirac mean radius, formula: 0.99283 pm
Dirac mean radius, numerical: 0.99283 pm
Ratio of mean radii, formula: 0.90057
Contraction of mean radius, formula: 9.943 %
Contraction of mean radius, numerical: 9.943 %
Leading-order contraction (Z*alpha)^2/3: 9.202 %
Schrodinger peak radius, numerical: 0.73497 pm
Dirac peak radius, numerical: 0.62535 pm
Contraction of peak radius, numerical: 14.915 %
Small-component weight, numerical: 7.458 %
Schrodinger binding energy: 70.532 keV
Dirac binding energy: 76.216 keV
Contraction of mean radius for Z = 40: 2.903 %
Nuclear mass number used: 180
Rough nuclear sphere radius: 6.78 fm
Finite nucleus, change of Dirac mean radius: +0.0352 %
Screened Schrodinger mean radius: 1.1112 pm
Screened Dirac mean radius: 1.0003 pm
Screening, change of Dirac mean radius: +0.75 %
Contraction with screening: 9.98 %
Radiative order alpha*(Z*alpha)^2: 0.20 %
Magnetic electron-electron order (Z*alpha)^2/Z: 0.38 %
Recoil order m/M: 3.0e-06
Rough device field: 1.0 MV/cm
Nuclear field at Dirac mean radius: 1.05e+09 MV/cm
Device field / nuclear field: 9.5e-10
kT at 300 K / Dirac binding energy: 3.4e-07
```
